**Folds and stability of a volume-averaged oxygen discharge**

The program follows steady states $F(u,\lambda)=0$ by pseudo-arclength continuation, where $u$ holds the logarithms of electron, O− and O densities and electron temperature, and $\lambda$ is the logarithm of the coil-current amplitude. It asserts that both folds agree with extrema of the current found from particle balances at set density. It also asserts that, at the middle state, the reduced eigenvalues agree with those of the full stoichiometric system, apart from two zeros. The middle-state growth rate is compared with nonlinear time integration, and disturbed middle states are required to reach the two outer states. The output shows folds at 2.93 and 2.69 A for the 200 mTorr example. At 2.81 A the leading eigenvalues of the lower, middle and upper states are −55, +42 and −62 s⁻¹. The middle state is stable at fixed absorbed power, and its instability at fixed current disappears when O is held fixed. Recalculations with hotter gas, doubled detachment or doubled ion wall loss each retain two folds but shift their currents.

## Verification by program

```python
"""
Steady states of a volume-averaged oxygen discharge, followed through folds.

Result under test: pseudo-arclength continuation passes the folds of the
steady curve, and stability at fixed coil current follows from the eigenvalues
of the reduced particle-and-energy Jacobian.

Reduced state u = ln(electrons, O- ions, O atoms, electron temperature in eV);
lam = ln(coil current amplitude in A); z = (u, lam).
O2+ follows from neutrality, O2 from conservation of oxygen nuclei.
Internal units: SI, with electron temperature and energy losses in eV.
Rate coefficients are rough typical values for oxygen.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar, root

QE, ME = sc.e, sc.m_e
M_O2 = 32.0 * sc.atomic_mass
RADIUS, HEIGHT = 0.15, 0.10                 # chamber, m
VOLUME = np.pi * RADIUS**2 * HEIGHT
AREA = 2 * np.pi * RADIUS * (RADIUS + HEIGHT)
FREQ = 13.56e6
OMEGA = 2 * np.pi * FREQ
RING_RADIUS, RING_DEPTH = 0.10, 0.04        # plasma current ring, m
COUPLED_L = 1.5e-6                          # coupling squared * coil L, H
R_IND = OMEGA * COUPLED_L                   # ohm
R_CAP = 0.20                                # capacitive resistance, ohm
K_MOM = 6e-14                               # momentum transfer, m3/s
K_REC = 1.5e-13                             # O- + O2+ recombination, m3/s
NU_O = 100.0                                # O atom wall loss, 1/s
E_IZ, E_DIS, E_EXC, E_ATT = 12.1, 6.1, 1.0, 6.3   # eV per event
WALL_COST = 2.5 + 0.5 * np.log(M_O2 / (2 * np.pi * ME))  # in units of T


def make_model(pressure=200.0, gas_temp=400.0, k_det=2e-16, h_wall=0.05):
    gas = pressure * 1e-3 * sc.torr / (sc.k * gas_temp)
    nu_m = K_MOM * gas
    n_scale = 2 * ME * nu_m / (QE**2 * sc.mu_0 * OMEGA
                               * RING_RADIUS * RING_DEPTH)
    return SimpleNamespace(gas=gas, nu_m=nu_m, n_scale=n_scale,
                           beta=OMEGA / nu_m, k_det=k_det, h=h_wall,
                           pressure=pressure, gas_temp=gas_temp)


def electron_rates(T):
    """Ionization, dissociation, low excitation, attachment (m3/s)."""
    return (2.3e-15 * T * np.exp(-12.3 / T),
            6.9e-15 * np.exp(-6.3 / T),
            1.4e-15 * np.exp(-2.1 / T),
            1.1e-15 * T**(-1.4) * np.exp(-6.3 / T))


def wall_rate(T, m):
    return m.h * np.sqrt(QE * T / M_O2) * AREA / VOLUME


def electron_cost(n2, T, m):
    """Energy loss of one electron per second, eV/s."""
    iz, dis, exc, att = electron_rates(T)
    inelastic = iz * E_IZ + dis * E_DIS + exc * E_EXC + att * E_ATT
    elastic = 3 * ME / M_O2 * K_MOM * T
    return n2 * (inelastic + elastic) + wall_rate(T, m) * WALL_COST * T


def inductive_resistance(ne, m):
    x = ne / m.n_scale
    return R_IND * x / (1 + (x + m.beta)**2)


def absorbed_power(ne, lam, m):
    return 0.5 * np.exp(2 * lam) * (inductive_resistance(ne, m) + R_CAP)


def reduced_rhs(z, m, fixed_power=None):
    ne, nm, nO, T = np.exp(z[:4])
    npos = ne + nm
    n2 = m.gas - (nO + nm + 2 * npos) / 2
    iz, dis, exc, att = electron_rates(T)
    g_e = (iz - att) * n2 - wall_rate(T, m) + m.k_det * nO * nm / ne
    g_m = att * n2 * ne / nm - m.k_det * nO - K_REC * npos
    g_O = (((2 * dis + att) * n2 * ne + K_REC * npos * nm) / nO
           - m.k_det * nm - NU_O)
    power = absorbed_power(ne, z[4], m) if fixed_power is None else fixed_power
    heating = power / (VOLUME * QE * ne)
    g_T = (heating - electron_cost(n2, T, m)) / (1.5 * T) - g_e
    return np.array([g_e, g_m, g_O, g_T])


def derivative_matrix(z, m, fixed_power=None):
    """4 x 5 matrix of derivatives by complex steps, in 1/s."""
    cols = []
    for k in range(5):
        zc = np.array(z, dtype=complex)
        zc[k] += 1e-30j
        cols.append(reduced_rhs(zc, m, fixed_power).imag / 1e-30)
    return np.array(cols).T


# ---------- pseudo-arclength continuation ----------
ROW_SCALE = np.array([1e4, 1e4, 1e2, 1e6])  # solver scaling only


def tangent(z, reference, m):
    A = derivative_matrix(z, m) / ROW_SCALE[:, None]
    t = np.linalg.solve(np.vstack([A, reference]), np.eye(5)[4])
    return t / np.linalg.norm(t)


def arc_step(z0, t, ds, m):
    z = z0 + ds * t
    for _ in range(20):
        A = derivative_matrix(z, m) / ROW_SCALE[:, None]
        residual = np.append(reduced_rhs(z, m) / ROW_SCALE,
                             t @ (z - z0) - ds)
        dz = np.linalg.solve(np.vstack([A, t]), -residual)
        z = z + dz
        if np.max(np.abs(dz)) < 1e-10:
            return z
    raise RuntimeError("corrector did not converge")


# ---------- independent road: particle balances at set density ----------
def balance_state(ln_ne, guess, m):
    ne = np.exp(ln_ne)

    def log_balances(v):
        nm, nO, T = np.exp(v)
        npos = ne + nm
        n2 = m.gas - (nO + nm + 2 * npos) / 2
        iz, dis, exc, att = electron_rates(T)
        rec = K_REC * npos * nm
        det = m.k_det * nO * nm
        return [np.log((iz * n2 * ne + det)
                       / (att * n2 * ne + wall_rate(T, m) * ne)),
                np.log(att * n2 * ne / (det + rec)),
                np.log(((2 * dis + att) * n2 * ne + rec)
                       / (NU_O * nO + det))]

    sol = root(log_balances, guess, tol=1e-13)
    assert np.max(np.abs(sol.fun)) < 1e-9
    nm, nO, T = np.exp(sol.x)
    n2 = m.gas - (nO + nm + 2 * (ne + nm)) / 2
    loss = QE * VOLUME * ne * electron_cost(n2, T, m)
    lam = 0.5 * np.log(2 * loss / (inductive_resistance(ne, m) + R_CAP))
    return np.array([ln_ne, *sol.x, lam])


def balance_sweep(m):
    guess = np.log([3.5e15, 1.0e18, 2.13])
    states = []
    for ln_ne in np.linspace(np.log(3e13), np.log(5e16), 55):
        states.append(balance_state(ln_ne, guess, m))
        guess = states[-1][1:4]
    return np.array(states)


def balance_folds(m):
    """Interior extrema of the current along the density sweep."""
    s = balance_sweep(m)
    found = []
    for k in range(1, len(s) - 1):
        left, right = s[k, 4] - s[k - 1, 4], s[k + 1, 4] - s[k, 4]
        if left * right < 0:
            sign = -1.0 if left > 0 else 1.0
            best = minimize_scalar(
                lambda q: sign * balance_state(q, s[k, 1:4], m)[4],
                bounds=(s[k - 1, 0], s[k + 1, 0]), method="bounded",
                options={"xatol": 1e-7})
            found.append(balance_state(best.x, s[k, 1:4], m))
    return found


model = make_model()

# Coupling law against the two-circuit equations.
ring_height = 0.05
for ne in (1e15, 1e16, 2e17):
    r_p = (2 * np.pi * RING_RADIUS * ME * model.nu_m
           / (ne * QE**2 * RING_DEPTH * ring_height))
    l_p = sc.mu_0 * np.pi * RING_RADIUS**2 / ring_height
    mutual = np.sqrt(COUPLED_L * l_p)
    z_p = r_p * (1 + 1j * OMEGA / model.nu_m) + 1j * OMEGA * l_p
    ring_current = -1j * OMEGA * mutual / z_p
    assert np.isclose(abs(ring_current)**2 * r_p,
                      inductive_resistance(ne, model), rtol=1e-10)

# Follow the whole curve.
DS = 0.1
z = balance_sweep(model)[0]
t = tangent(z, np.array([1.0, 0.0, 1.0, 0.0, 0.0]), model)
points, tangents = [z], [t]
while z[0] < np.log(5e16) and len(points) < 400:
    z = arc_step(z, t, DS, model)
    t = tangent(z, t, model)
    points.append(z)
    tangents.append(t)
assert z[0] >= np.log(5e16)

# Locate folds and compare with the density sweep.
folds = []
for k in range(len(points) - 1):
    if tangents[k][4] * tangents[k + 1][4] < 0:
        zk, tk = points[k], tangents[k]
        s_fold = brentq(lambda s: tangent(arc_step(zk, tk, s, model),
                                          tk, model)[4], 0, DS, xtol=1e-12)
        folds.append(arc_step(zk, tk, s_fold, model))
reference_folds = balance_folds(model)
assert len(folds) == len(reference_folds) == 2
for a, b in zip(folds, reference_folds):
    assert abs(a[4] - b[4]) < 1e-8       # extremum value: second-order error
    assert abs(a[0] - b[0]) < 2e-3       # its position is less sharp


def spectrum(z, m=model, fixed_power=None):
    return np.linalg.eigvals(derivative_matrix(z, m, fixed_power)[:, :4])


def leading(z):
    ev = spectrum(z)
    return ev[np.argmax(ev.real)]


# Unstable exactly where current falls as the curve is followed.
unstable_counts = []
for z, t in zip(points, tangents):
    count = int(np.sum(spectrum(z).real > 0))
    unstable_counts.append(count)
    assert count == (1 if t[4] < 0 else 0)

# Singular physical Jacobian, regular bordered matrix, square-root law.
fold_singular, fold_exponents = [], []
for zf in folds:
    assert np.min(np.abs(spectrum(zf))) < 1e-3
    tf = tangent(zf, np.array([1.0, 0.0, 1.0, 0.0, 0.0]), model)
    A = derivative_matrix(zf, model) / ROW_SCALE[:, None]
    s_phys = np.linalg.svd(A[:, :4], compute_uv=False)[-1]
    s_bord = np.linalg.svd(np.vstack([A, tf]), compute_uv=False)[-1]
    assert s_phys < 1e-5 * s_bord
    fold_singular.append((s_phys, s_bord))
    near, far = (arc_step(zf, tf, s, model) for s in (0.005, 0.01))
    exponent = (np.log(abs(leading(far) / leading(near)))
                / np.log(abs((far[4] - zf[4]) / (near[4] - zf[4]))))
    assert abs(exponent - 0.5) < 0.03    # next order is linear in arc length
    fold_exponents.append(exponent)

# Three states at one current between the folds.
lam_mid = 0.5 * (folds[0][4] + folds[1][4])
triple = []
for k in range(len(points) - 1):
    if (points[k][4] - lam_mid) * (points[k + 1][4] - lam_mid) < 0:
        zk, tk = points[k], tangents[k]
        s = brentq(lambda q: arc_step(zk, tk, q, model)[4] - lam_mid,
                   0, DS, xtol=1e-13)
        triple.append(arc_step(zk, tk, s, model))
assert len(triple) == 3
low, mid, high = triple

# Full stoichiometric system: electrons, O-, O2+, O, O2, electron energy.
STOICH = np.array([[1, 0, 1, 0, -1],        # ionization
                   [0, 0, 0, 2, -1],        # dissociation
                   [-1, 1, 0, 1, -1],       # attachment
                   [1, -1, 0, -1, 1],       # detachment by O
                   [0, -1, -1, 1, 1],       # ion recombination
                   [-1, 0, -1, 0, 1],       # charged-particle wall loss
                   [0, 0, 0, -1, 0.5]]).T   # O recombination at wall


def full_rhs(y, lam, m):
    ne, nm, npos, nO, n2, energy = y
    T = energy / (1.5 * ne)
    iz, dis, exc, att = electron_rates(T)
    events = np.array([iz * n2 * ne, dis * n2 * ne, att * n2 * ne,
                       m.k_det * nO * nm, K_REC * npos * nm,
                       wall_rate(T, m) * ne, NU_O * nO])
    gain = absorbed_power(ne, lam, m) / (VOLUME * QE)
    return np.append(STOICH @ events, gain - ne * electron_cost(n2, T, m))


ne, nm, nO, T = np.exp(mid[:4])
n2 = model.gas - (nO + nm + 2 * (ne + nm)) / 2
y0 = np.array([ne, nm, ne + nm, nO, n2, 1.5 * ne * T])
full_jac = np.zeros((6, 6))
for k in range(6):
    y = y0.astype(complex)
    y[k] *= 1 + 1e-30j
    full_jac[:, k] = full_rhs(y, mid[4], model).imag / 1e-30 / y0
full_ev = np.linalg.eigvals(full_jac)
full_ev = full_ev[np.argsort(np.abs(full_ev))]
zero_size = np.max(np.abs(full_ev[:2]))
assert zero_size < 0.05                     # roundoff against rates ~1e7 /s
mid_ev = np.sort_complex(spectrum(mid))
assert np.allclose(np.sort_complex(full_ev[2:]), mid_ev, rtol=1e-3, atol=0.05)

# Tangent determinant formula against displacement along the curve.
t_mid = tangent(mid, np.array([1.0, 0.0, 1.0, 0.0, 0.0]), model)
A = derivative_matrix(mid, model) / ROW_SCALE[:, None]
det_slope = np.linalg.det(A[:, :4]) / np.linalg.det(np.vstack([A, t_mid]))
arc_slope = (arc_step(mid, t_mid, 1e-3, model)[4]
             - arc_step(mid, t_mid, -1e-3, model)[4]) / 2e-3
assert np.isclose(det_slope, arc_slope, rtol=1e-3)

# Eigenvalue identity, with the curve's slope from the density sweep.
D = derivative_matrix(mid, model)
ev, vec = np.linalg.eig(D[:, :4])
lead = np.argmax(ev.real)
assert abs(ev[lead].imag) < 1e-8
mu = ev[lead].real
v = vec[:, lead].real
v = v / v[0]
evl, left_vec = np.linalg.eig(D[:, :4].T)
w = left_vec[:, np.argmax(evl.real)].real
slope = (balance_state(mid[0] + 1e-3, mid[1:4], model)
         - balance_state(mid[0] - 1e-3, mid[1:4], model)) / 2e-3
mu_identity = -(w @ D[:, 4]) * slope[4] / (w @ slope[:4])
assert np.isclose(mu, mu_identity, rtol=2e-3)


# Nonlinear evolution of disturbed middle states.
def evolve(u0, lam, t_end, rtol, atol):
    sol = solve_ivp(lambda t, u: reduced_rhs(np.append(u, lam), model),
                    (0, t_end), u0, method="Radau", rtol=rtol, atol=atol,
                    jac=lambda t, u: derivative_matrix(
                        np.append(u, lam), model)[:, :4])
    assert sol.success
    return sol.y[:, -1]


eps, t_grow = 1e-4, 2 / mu
plus = evolve(mid[:4] + eps * v, mid[4], t_grow, 1e-9, 1e-11)
minus = evolve(mid[:4] - eps * v, mid[4], t_grow, 1e-9, 1e-11)
growth = np.log(np.linalg.norm(plus - minus)
                / (2 * eps * np.linalg.norm(v))) / t_grow
assert np.isclose(growth, mu, rtol=5e-3)
slowest = min(mu, -leading(low).real, -leading(high).real)
end_up = evolve(mid[:4] + 0.05 * v, mid[4], 60 / slowest, 1e-7, 1e-9)
end_down = evolve(mid[:4] - 0.05 * v, mid[4], 60 / slowest, 1e-7, 1e-9)
assert np.max(np.abs(end_up - high[:4])) < 1e-4
assert np.max(np.abs(end_down - low[:4])) < 1e-4

# Same middle state under fixed absorbed power, and with O held fixed.
p_mid = absorbed_power(np.exp(mid[0]), mid[4], model)
power_lead = np.max(spectrum(mid, fixed_power=p_mid).real)
assert power_lead < 0
keep = [0, 1, 3]
frozen_lead = np.max(np.linalg.eigvals(D[np.ix_(keep, keep)]).real)
assert frozen_lead < 0


# Energy cost per electron falls between the folds.
def cost_at(z):
    ne, nm, nO, T = np.exp(z[:4])
    return electron_cost(model.gas - (nO + nm + 2 * (ne + nm)) / 2, T, model)


assert cost_at(folds[1]) < cost_at(folds[0])

# Neglected effects at the high-density fold.
ne_f, nm_f, nO_f, T_f = np.exp(folds[1][:4])
p_fold = absorbed_power(ne_f, folds[1][4], model)
heat_bound = p_fold / VOLUME * HEIGHT**2 / (8 * 0.035)  # 0.035 W/(m K), rough
return_share = (3.6 * model.k_det * nO_f * nm_f / ne_f) / cost_at(folds[1])
impact_share = (5.5e-14 * T_f**0.3 * np.exp(-3 / T_f) * ne_f
                / (model.k_det * nO_f))
sigma = ne_f * QE**2 / (ME * model.nu_m)
skin = np.sqrt(2 / (OMEGA * sc.mu_0 * sigma))

print(f"pressure {model.pressure:.0f} mTorr, gas {model.gas_temp:.0f} K")
print(f"initial O2 density {model.gas*1e-6:.3e} cm^-3")
print(f"chamber radius {RADIUS*100:.0f} cm, height {HEIGHT*100:.0f} cm")
print(f"ring radius {RING_RADIUS*100:.0f} cm, depth {RING_DEPTH*100:.0f} cm")
print(f"frequency {FREQ/1e6:.2f} MHz, omega/nu {model.beta:.3f}")
print(f"R_0 {R_IND:.1f} ohm, R_c {R_CAP:.2f} ohm")
print(f"coupling density n_0 {model.n_scale*1e-6:.3e} cm^-3")
print(f"detachment {model.k_det*1e6:.1e}, recombination {K_REC*1e6:.1e} cm^3/s")
print(f"O wall loss {NU_O:.0f} 1/s, ion edge factor h {model.h:.2f}")
print(f"arc step {DS:.2f}, points {len(points)}, "
      f"unstable points {sum(unstable_counts)}")
for name, zz in (("low-density fold", folds[0]), ("high-density fold", folds[1]),
                 ("lower state", low), ("middle state", mid),
                 ("upper state", high)):
    a, b, c, d = np.exp(zz[:4])
    print(f"{name}: I {np.exp(zz[4]):.4f} A, T {d:.3f} eV, "
          f"P {absorbed_power(a, zz[4], model):.2f} W")
    print(f"  n_e {a*1e-6:.3e}, O- {b*1e-6:.3e}, O {c*1e-6:.3e} cm^-3")
    print(f"  O-/e {b/a:.3f}, cost/electron {cost_at(zz):.3e} eV/s")
    if "state" in name:
        print(f"  leading eigenvalue {leading(zz).real:.3f} 1/s")
print(f"hysteresis width {100*(np.exp(folds[0][4]-folds[1][4])-1):.2f} "
      "% of lower fold current")
for name, sv, ex in zip(("low-density", "high-density"),
                        fold_singular, fold_exponents):
    print(f"{name} fold: smallest singular value, F_u {sv[0]:.1e}, "
          f"bordered {sv[1]:.1e}; exponent {ex:.4f}")
print("middle spectrum (1/s): " + ", ".join(f"{e.real:.4g}{e.imag:+.2g}i"
                                           for e in mid_ev))
print(f"full system: two zeros below {zero_size:.1e} 1/s")
print(f"middle lambda': determinant {det_slope:.6f}, arc {arc_slope:.6f}")
print(f"middle growth: eigenvalue {mu:.4f}, identity {mu_identity:.4f}, "
      f"time run {growth:.4f} 1/s")
print(f"middle state at fixed power: leading {power_lead:.3f} 1/s")
print(f"middle state with O held fixed: leading {frozen_lead:.3f} 1/s")
print("Neglected effects, at the high-density fold:")
print(f"  peak gas heating, if uniform {heat_bound:.0f} K")
print(f"  energy returned by detachment {100*return_share:.2f} % of cost")
print(f"  electron-impact / O detachment {100*impact_share:.2f} %")
print(f"  skin depth {skin*100:.1f} cm")
for name, variant in (("gas at 500 K", make_model(gas_temp=500.0)),
                      ("detachment doubled", make_model(k_det=4e-16)),
                      ("ion wall loss doubled", make_model(h_wall=0.10))):
    found = balance_folds(variant)
    currents = ", ".join(f"{np.exp(q[4]):.4f}" for q in found)
    print(f"  {name}: {len(found)} folds, I = {currents or 'none'} A")
print("ALL CHECKS PASSED")
```

It prints:

```
pressure 200 mTorr, gas 400 K
initial O2 density 4.828e+15 cm^-3
chamber radius 15 cm, height 10 cm
ring radius 10 cm, depth 4 cm
frequency 13.56 MHz, omega/nu 0.294
R_0 127.8 ohm, R_c 0.20 ohm
coupling density n_0 4.801e+10 cm^-3
detachment 2.0e-10, recombination 1.5e-07 cm^3/s
O wall loss 100 1/s, ion edge factor h 0.05
arc step 0.10, points 102, unstable points 36
low-density fold: I 2.9318 A, T 1.912 eV, P 6.07 W
  n_e 4.975e+08, O- 9.745e+09, O 1.257e+13 cm^-3
  O-/e 19.589, cost/electron 1.077e+07 eV/s
high-density fold: I 2.6850 A, T 1.671 eV, P 61.88 W
  n_e 7.690e+09, O- 1.665e+10, O 1.178e+14 cm^-3
  O-/e 2.165, cost/electron 7.106e+06 eV/s
lower state: I 2.8057 A, T 2.004 eV, P 2.53 W
  n_e 1.808e+08, O- 7.188e+09, O 5.351e+12 cm^-3
  O-/e 39.761, cost/electron 1.234e+07 eV/s
  leading eigenvalue -54.890 1/s
middle state: I 2.8057 A, T 1.778 eV, P 19.88 W
  n_e 2.028e+09, O- 1.353e+10, O 3.952e+13 cm^-3
  O-/e 6.672, cost/electron 8.654e+06 eV/s
  leading eigenvalue 42.286 1/s
upper state: I 2.8057 A, T 1.626 eV, P 130.63 W
  n_e 1.791e+10, O- 1.803e+10, O 2.433e+14 cm^-3
  O-/e 1.007, cost/electron 6.441e+06 eV/s
  leading eigenvalue -61.526 1/s
hysteresis width 9.19 % of lower fold current
low-density fold: smallest singular value, F_u 8.5e-16, bordered 4.3e-01; exponent 0.4999
high-density fold: smallest singular value, F_u 4.6e-15, bordered 8.8e-01; exponent 0.5003
middle spectrum (1/s): -9.775e+06+0i, -6.291e+04+0i, -2441+0i, 42.29+0i
full system: two zeros below 5.5e-10 1/s
middle lambda': determinant -0.036279, arc -0.036279
middle growth: eigenvalue 42.2864, identity 42.2864, time run 42.2864 1/s
middle state at fixed power: leading -109.038 1/s
middle state with O held fixed: leading -2372.804 1/s
Neglected effects, at the high-density fold:
  peak gas heating, if uniform 313 K
  energy returned by detachment 2.58 % of cost
  electron-impact / O detachment 0.35 %
  skin depth 15.8 cm
  gas at 500 K: 2 folds, I = 2.4848, 2.3171 A
  detachment doubled: 2 folds, I = 2.6215, 2.4407 A
  ion wall loss doubled: 2 folds, I = 3.0042, 2.8242 A
ALL CHECKS PASSED
```
